# The 45-degree limit for a climbing image with a fixed tangent: test program

```python
"""Climbing-image flow with a fixed tangent at a two-dimensional saddle.

Result under test: for V = -a x^2/2 + b y^2/2 (a, b > 0), the flow
    dr/ds = -g + 2 (g.t) t,   g = grad V,   t = fixed unit tangent,
converges to the saddle from every start if and only if the acute angle
theta between t and the unstable mode (x axis) is below 45 degrees.
Key identity: L = a x^2 + b y^2 obeys dL/ds = -2 cos(2 theta) |g|^2.
Units: hartree (Ha), bohr; flow time s and step h in bohr^2/Ha.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize

rng = np.random.default_rng(7)


def flow_matrix(hessian, tangent):
    """Generator of the flow for a quadratic surface."""
    reflect = np.eye(len(tangent)) - 2 * np.outer(tangent, tangent)
    return -reflect @ hessian


def unit(angle):
    return np.array([np.cos(angle), np.sin(angle)])


def eigen_formula(a, b, theta):
    half = -(a + b) * np.cos(2 * theta) / 2
    root = np.sqrt(complex(half**2 - a * b))
    return np.array([half + root, half - root])


# --- Symbolic check of the identity, starting from the potential
x, y, th = sp.symbols("x y theta", real=True)
A, B = sp.symbols("a b", positive=True)
pot = -A * x**2 / 2 + B * y**2 / 2
grad = sp.Matrix([pot.diff(x), pot.diff(y)])
tan_vec = sp.Matrix([sp.cos(th), sp.sin(th)])
velocity = -grad + 2 * grad.dot(tan_vec) * tan_vec
lyap = A * x**2 + B * y**2
rate = lyap.diff(x) * velocity[0] + lyap.diff(y) * velocity[1]
claim = -2 * sp.cos(2 * th) * grad.dot(grad)
assert sp.simplify(sp.expand(sp.expand_trig(rate - claim))) == 0

# --- Random saddles in random orientation: verdict for all starts
n_cases = 300
n_converged = 0
for _ in range(n_cases):
    ca, cb = rng.uniform(0.1, 1.0, 2)
    theta = np.radians(rng.choice([rng.uniform(0, 44.5),
                                   rng.uniform(45.5, 90)]))
    phi = rng.uniform(0, np.pi)
    mode, side = unit(phi), unit(phi + np.pi / 2)
    hess = -ca * np.outer(mode, mode) + cb * np.outer(side, side)
    gen = flow_matrix(hess, unit(phi + rng.choice([-1, 1]) * theta))
    c2 = np.cos(2 * theta)
    long_time = 20 / (abs(c2) * min(ca, cb))
    if theta < np.pi / 4:
        assert np.linalg.norm(expm(gen * long_time), 2) < 1e-6
        n_converged += 1
    else:  # a tiny inverse propagator means that every start grows
        assert np.linalg.norm(expm(-gen * long_time), 2) < 1e-6
    # two-sided exponential bound on L at a moderate time
    size = ca * np.outer(mode, mode) + cb * np.outer(side, side)
    r0 = rng.normal(size=2)
    r1 = expm(gen * 3.0) @ r0
    ratio = (r1 @ size @ r1) / (r0 @ size @ r0)
    low, high = sorted(np.exp(-2 * c2 * 3.0 * np.array([ca, cb])))
    assert low * (1 - 1e-9) <= ratio <= high * (1 + 1e-9)
    # closed-form spectrum through its characteristic polynomial
    ev = eigen_formula(ca, cb, theta)
    assert np.allclose(np.poly(gen), np.poly(ev), atol=1e-10)
assert 0 < n_converged < n_cases

# --- Worked example
a, b = 0.02, 0.18
H = np.diag([-a, b])
start = np.array([0.05, 0.02])
theta_c = np.arctan(abs(np.sqrt(b) - np.sqrt(a)) / (np.sqrt(b) + np.sqrt(a)))

# best asymptotic rate found by scanning numerical eigenvalues
scan = np.radians(np.arange(0, 45, 0.01))
slowest = np.array([-np.linalg.eigvals(flow_matrix(H, unit(q))).real.max()
                    for q in scan])
best = slowest.argmax()
assert abs(np.degrees(scan[best] - theta_c)) < 0.02
assert abs(slowest[best] - np.sqrt(a * b)) < 1e-4  # finite scan spacing


def worst_time(theta, factor=1e-3, ds=0.5, s_max=1500.0):
    """Time after which every start is closer by the given factor."""
    step = expm(flow_matrix(H, unit(theta)) * ds)
    prop, last = np.eye(2), 0.0
    for k in range(1, int(s_max / ds) + 1):
        prop = step @ prop
        if np.linalg.norm(prop, 2) > factor:
            last = k * ds
    assert last < s_max - ds
    return last + ds


def step_limit(theta):
    ev = eigen_formula(a, b, theta)
    return np.min(2 * np.abs(ev.real) / np.abs(ev)**2)


def iterate(theta, h, n_steps=3000):
    """Distance ratio after explicit steps along the image force."""
    t = unit(theta)
    r = start.copy()
    for _ in range(n_steps):
        g = H @ r
        r = r + h * (-g + 2 * (g @ t) * t)
    return np.linalg.norm(r) / np.linalg.norm(start)


print(f"downhill curvature a = {a:.2f} Ha/bohr^2")
print(f"uphill curvature b = {b:.2f} Ha/bohr^2")
print(f"start x = {start[0]:.2f} bohr, y = {start[1]:.2f} bohr")
print(f"random saddles tested = {n_cases}, converging = {n_converged}")
print(f"angle of fastest decay theta_c = {np.degrees(theta_c):.2f} deg")
print(f"same angle from scan = {np.degrees(scan[best]):.2f} deg")
print(f"best slowest rate sqrt(ab) = {np.sqrt(a*b):.4f} Ha/bohr^2")

times = []
for theta in (0.0, theta_c, np.radians(40)):
    ev = eigen_formula(a, b, theta)
    limit = step_limit(theta)
    assert iterate(theta, 0.98 * limit) < 1e-2
    assert iterate(theta, 1.02 * limit) > 1e2
    times.append(worst_time(theta))
    print(f"theta = {np.degrees(theta):.2f} deg:")
    print(f"  Re eigenvalues = {ev[0].real:.5f}, {ev[1].real:.5f} Ha/bohr^2")
    print(f"  |Im eigenvalue| = {abs(ev[0].imag):.5f} Ha/bohr^2")
    print(f"  time for 1000-fold approach = {times[-1]:.1f} bohr^2/Ha")
    print(f"  largest stable step = {limit:.2f} bohr^2/Ha")
assert abs(times[0] - np.log(1000) / a) < 1.0
assert times[1] < times[0] < times[2]

# --- Marginal angle: closed orbits, and growth with finite steps
quarter = np.pi / 4
period = 2 * np.pi / np.sqrt(a * b)
gen45 = flow_matrix(H, unit(quarter))
assert np.allclose(expm(gen45 * period), np.eye(2), atol=1e-9)
assert np.linalg.norm(expm(gen45 * period / 2) - np.eye(2)) > 1
growth45 = iterate(quarter, 1.0)
assert growth45 > 10
print(f"orbit period at 45 deg = {period:.2f} bohr^2/Ha")
print(f"45 deg, 3000 steps of 1 bohr^2/Ha: distance ratio = {growth45:.1f}")


# --- Paths on potentials, with gradients by central differences
def quadratic(px, py):
    return -a * px**2 / 2 + b * py**2 / 2


width, bend = 1.0, 0.02  # bohr, Ha/bohr^3


def double_well(px, py):
    return (quadratic(px, py) + a * px**4 / (4 * width**2)
            + bend * px**2 * py)


def gradient(potential, px, py, d=1e-4):
    return np.array([
        (potential(px + d, py) - potential(px - d, py)) / (2 * d),
        (potential(px, py + d) - potential(px, py - d)) / (2 * d)])


def follow(potential, degrees, r0, s_end, event=None):
    t = unit(np.radians(degrees))

    def image_force(s, r):
        g = gradient(potential, r[0], r[1])
        return -g + 2 * (g @ t) * t
    return solve_ivp(image_force, (0, s_end), r0, method="DOP853",
                     rtol=1e-9, atol=1e-13, events=event)


def measure(r):
    return a * r[0]**2 + b * r[1]**2


L0 = measure(start)
print(f"start distance = {np.linalg.norm(start):.5f} bohr")
print(f"start L = {L0:.3e} Ha")
for degrees in (40, 45, 50):
    path = follow(quadratic, degrees, start, 200.0)
    end_L = measure(path.y[:, -1])
    if degrees == 45:
        assert abs(end_L / L0 - 1) < 1e-5
    else:
        assert (end_L < L0) == (degrees < 45)
    print(f"{degrees} deg, s = 200 bohr^2/Ha: distance = "
          f"{np.linalg.norm(path.y[:, -1]):.5f} bohr, L/L0 = {end_L/L0:.5f}")

# --- Neglected anharmonicity, sized inside the ellipse L <= L0
psi, scale = np.meshgrid(np.linspace(0, 2 * np.pi, 721),
                         np.linspace(0.02, 1, 50))
ex = scale * np.sqrt(L0 / a) * np.cos(psi)
ey = scale * np.sqrt(L0 / b) * np.sin(psi)
harmonic = gradient(quadratic, ex, ey)
extra = gradient(double_well, ex, ey) - harmonic
worst_ratio = np.max(np.hypot(*extra) / np.hypot(*harmonic))
margin = abs(np.cos(np.radians(80)))
assert worst_ratio < margin

well = minimize(lambda r: double_well(r[0], r[1]), [1.0, 0.0],
                method="Nelder-Mead",
                options=dict(xatol=1e-8, fatol=1e-14, maxiter=2000))
barrier = -well.fun
quartic = a / (4 * width**2) - bend**2 / (2 * b)
assert abs(barrier - a**2 / (16 * quartic)) < 1e-8

inward = follow(double_well, 40, start, 600.0)
L_path = measure(inward.y)
assert np.all(np.diff(L_path) < 0)
end_distance = np.linalg.norm(inward.y[:, -1])
assert end_distance < 1e-4


def leaves_ellipse(s, r):
    return measure(r) - L0


leaves_ellipse.terminal = True
outward = follow(double_well, 50, start / 10, 600.0, leaves_ellipse)
assert len(outward.t_events[0]) == 1
exit_time = outward.t_events[0][0]
print(f"double well: width = {width:.1f} bohr, bend = {bend:.2f} Ha/bohr^3")
print(f"double-well barrier = {barrier:.5f} Ha")
print(f"largest anharmonic/harmonic gradient ratio = {worst_ratio:.4f}")
print(f"allowed ratio |cos 2theta| at 40 and 50 deg = {margin:.4f}")
print(f"double well, 40 deg, s = 600 bohr^2/Ha: distance = "
      f"{end_distance:.2e} bohr")
print(f"double well, 50 deg, start/10: leaves L = L0 at s = "
      f"{exit_time:.1f} bohr^2/Ha")

# --- More dimensions: below 45 deg sufficient, but not necessary
for _ in range(300):
    curv = rng.uniform(0.1, 1.0, 4)
    theta = np.radians(rng.uniform(0, 44.5))
    rest = rng.normal(size=3)
    t4 = np.r_[np.cos(theta), np.sin(theta) * rest / np.linalg.norm(rest)]
    gen = flow_matrix(np.diag(curv * np.array([-1, 1, 1, 1])), t4)
    bound = -np.cos(2 * theta) * curv.min()
    assert np.linalg.eigvals(gen).real.max() <= bound + 1e-7

curv3 = np.array([-0.02, 0.02, 0.40])
t3 = np.sqrt(np.array([0.4, 0.3, 0.3]))
angle3 = np.degrees(np.arccos(t3[0]))
top3 = np.linalg.eigvals(flow_matrix(np.diag(curv3), t3)).real.max()
assert angle3 > 45 and top3 < 0
print("3D curvatures = " + ", ".join(f"{c:.2f}" for c in curv3)
      + " Ha/bohr^2")
print("3D squared tangent components = "
      + ", ".join(f"{c:.1f}" for c in t3**2))
print(f"3D tangent angle = {angle3:.2f} deg")
print(f"3D largest Re eigenvalue = {top3:.6f} Ha/bohr^2")

print("no test failed")
```

Printed output:

```
downhill curvature a = 0.02 Ha/bohr^2
uphill curvature b = 0.18 Ha/bohr^2
start x = 0.05 bohr, y = 0.02 bohr
random saddles tested = 300, converging = 151
angle of fastest decay theta_c = 26.57 deg
same angle from scan = 26.57 deg
best slowest rate sqrt(ab) = 0.0600 Ha/bohr^2
theta = 0.00 deg:
  Re eigenvalues = -0.02000, -0.18000 Ha/bohr^2
  |Im eigenvalue| = 0.00000 Ha/bohr^2
  time for 1000-fold approach = 345.5 bohr^2/Ha
  largest stable step = 11.11 bohr^2/Ha
theta = 26.57 deg:
  Re eigenvalues = -0.06000, -0.06000 Ha/bohr^2
  |Im eigenvalue| = 0.00000 Ha/bohr^2
  time for 1000-fold approach = 170.5 bohr^2/Ha
  largest stable step = 33.33 bohr^2/Ha
theta = 40.00 deg:
  Re eigenvalues = -0.01736, -0.01736 Ha/bohr^2
  |Im eigenvalue| = 0.05743 Ha/bohr^2
  time for 1000-fold approach = 463.0 bohr^2/Ha
  largest stable step = 9.65 bohr^2/Ha
orbit period at 45 deg = 104.72 bohr^2/Ha
45 deg, 3000 steps of 1 bohr^2/Ha: distance ratio = 314.3
start distance = 0.05385 bohr
start L = 1.220e-04 Ha
40 deg, s = 200 bohr^2/Ha: distance = 0.00157 bohr, L/L0 = 0.00145
45 deg, s = 200 bohr^2/Ha: distance = 0.02769 bohr, L/L0 = 1.00000
50 deg, s = 200 bohr^2/Ha: distance = 0.92282 bohr, L/L0 = 700.19971
double well: width = 1.0 bohr, bend = 0.02 Ha/bohr^3
double-well barrier = 0.00643 Ha
largest anharmonic/harmonic gradient ratio = 0.0783
allowed ratio |cos 2theta| at 40 and 50 deg = 0.1736
double well, 40 deg, s = 600 bohr^2/Ha: distance = 1.50e-06 bohr
double well, 50 deg, start/10: leaves L = L0 at s = 143.3 bohr^2/Ha
3D curvatures = -0.02, 0.02, 0.40 Ha/bohr^2
3D squared tangent components = 0.4, 0.3, 0.3
3D tangent angle = 50.77 deg
3D largest Re eigenvalue = -0.002371 Ha/bohr^2
no test failed
```
